# Image energy of an electron midway between two metal plates: verification in Python

```python
"""
Result under test (atomic units): an electron midway between two grounded
metal plates, a distance d apart in a dielectric of relative permittivity
kappa, has the interaction energy W = -ln(2)/(kappa*d) with its induced charge.
Zero of energy: same electron, same dielectric, plates infinitely far away.
x is the distance from the first plate, rho the distance along a plate,
k a wave number along the plates, F the force of the applied field (eV/nm).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma

LN2 = np.log(2.0)


def image_charges(x, d, count):
    """Reflect a unit charge in the plates by turns; halve the last images."""
    places, charges = [], []
    for first_plate in (0, 1):
        z, q, plate = x, 1.0, first_plate
        for n in range(count):
            z, q, plate = 2 * d * plate - z, -q, 1 - plate
            places.append(z)
            charges.append(q if n < count - 1 else q / 2)
    return np.array(places), np.array(charges)


def energy_closed(x, d, kappa=1.0):
    u = x / d
    return (2 * np.euler_gamma + digamma(u) + digamma(1 - u)) / (4 * kappa * d)


def energy_modes(x, d):
    """Half the induced potential from the plane-wave modes, no images."""
    def integrand(k):
        top = np.expm1(-2 * k * x) * np.expm1(-2 * k * (d - x))
        return -top / np.expm1(-2 * k * d) - 1
    return 0.5 * quad(integrand, 0, np.inf, epsabs=1e-11, limit=300)[0]


# --- The images keep both plates at zero and give the energy -------------
d_test = 1.7
for fraction in (0.5, 0.3, 0.12):
    x = fraction * d_test
    z_im, q_im = image_charges(x, d_test, 4000)
    for plate_z in (0.0, d_test):
        for rho in (0.0, 0.8, 2.5):
            potential = 1 / np.hypot(rho, plate_z - x)
            potential += np.sum(q_im / np.hypot(rho, plate_z - z_im))
            assert abs(potential) < 1e-5
    w_images = 0.5 * np.sum(q_im / abs(z_im - x))
    assert abs(w_images - energy_modes(x, d_test)) < 1e-6
    assert abs(w_images - energy_closed(x, d_test)) < 1e-6
w_modes = energy_modes(d_test / 2, d_test)
assert abs(w_modes + LN2 / d_test) < 1e-8
tanh_integral = quad(lambda k: np.tanh(k * d_test / 2) - 1, 0, np.inf)[0]
assert abs(tanh_integral + 2 * LN2 / d_test) < 1e-7

# --- The midpoint is the highest point of the energy ----------------------
scan = np.linspace(0.05, 0.95, 91)
scan_energy = np.array([energy_modes(s, 1.0) for s in scan])
assert abs(scan[np.argmax(scan_energy)] - 0.5) < 1e-9
assert np.all(np.diff(scan_energy, 2) < 0)

# --- Factor one half: work of pulling the plates away, in vacuum ----------
nodes, weights = np.polynomial.legendre.leggauss(200)


def plate_field(rho, d):
    """Normal field on the first plate, charge at the midpoint."""
    z_im, q_im = image_charges(d / 2, d, 1000)
    z_all, q_all = np.append(z_im, d / 2), np.append(q_im, 1.0)
    r2 = rho[:, None] ** 2 + z_all ** 2
    return np.sum(-q_all * z_all / r2 ** 1.5, axis=1)


def plate_integral(d, power, start=0.0, stop=12.0):
    """Integral of |field|**power * rho over rho from start*d to stop*d."""
    rho = d * (start + (stop - start) * (nodes + 1) / 2)
    step = d * (stop - start) / 2 * weights
    return np.sum(step * abs(plate_field(rho, d)) ** power * rho)


force = plate_integral(1.0, 2) / 4
assert abs(force - LN2) < 1e-5
inv_nodes, inv_weights = np.polynomial.legendre.leggauss(4)
inv_d = (inv_nodes + 1) / (2 * d_test)
work = sum(w / (2 * d_test) * plate_integral(1 / s, 2) / 4 / s ** 2
           for s, w in zip(inv_d, inv_weights))
assert abs(work + w_modes) < 1e-5
charge_on_plate = plate_integral(1.0, 1) / 2
assert abs(charge_on_plate - 0.5) < 1e-4

# --- A wrong order of summation leaves the plates at potential ln 2 ------
M = 200000
odd = np.arange(1, 2 * M, 2.0)
even = np.arange(2, 4 * M + 1, 2.0)
w_wrong = np.sum(1 / even) - np.sum(1 / odd)
plate_wrong = 2.0 + np.sum(1 / (even - 0.5) + 1 / (even + 0.5))
plate_wrong -= np.sum(1 / (odd - 0.5) + 1 / (odd + 0.5))
assert abs(w_wrong + LN2 / 2) < 1e-4
assert abs(plate_wrong - LN2) < 1e-4

# --- Truncated series -----------------------------------------------------
shell = np.arange(1, 2001)
partial = np.cumsum((-1.0) ** shell / shell)
assert np.all(abs(partial + LN2) < 1 / (shell + 1))
relative_error = abs(partial / -LN2 - 1)
shells_needed = int(shell[np.argmax(relative_error < 0.01)])
assert np.all(relative_error[shells_needed - 1:] < 0.01)

# --- Worked example: low-k dielectric between copper lines ----------------
d_nm, height_nm = 20.0, 40.0
kappa_static, kappa_optical = 2.7, 2.0
barrier_eV, mass_ratio, temperature = 1.2, 0.5, 378.0
field_MVcm, breakdown_MVcm = 1.0, 6.0
vibration_cm = 1000.0          # rough Si-O stretching wave number, 1/cm
copper_density = 8.5e28        # rough conduction-electron density, 1/m^3

hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
assert abs(coulomb / (hartree_eV * bohr_nm) - 1) < 1e-7
kT = sc.k * temperature / sc.e
F_work = 0.1 * field_MVcm                              # eV/nm

w_mid = -coulomb * LN2 / (kappa_static * d_nm)
w_mid_optical = -coulomb * LN2 / (kappa_optical * d_nm)
w_one_image = coulomb * partial[0] / (kappa_static * d_nm)


def barrier(x, F, kappa):
    return barrier_eV + coulomb * energy_closed(x, d_nm, kappa) - F * x


def barrier_top(F, kappa):
    found = minimize_scalar(lambda x: -barrier(x, F, kappa),
                            bounds=(0.02, d_nm - 0.02), method="bounded",
                            options={"xatol": 1e-8})
    return found.x, -found.fun


x_zero, top_zero = barrier_top(0.0, kappa_static)
assert abs(x_zero - d_nm / 2) < 1e-2
assert abs(barrier_eV - top_zero + w_mid) < 1e-7
x_top, top_work = barrier_top(F_work, kappa_static)
lowering = barrier_eV - top_work
schottky = np.sqrt(coulomb * F_work / kappa_static)
assert abs(lowering / schottky - 1) < 0.01
lowering_optical = barrier_eV - barrier_top(F_work, kappa_optical)[1]
F_double = brentq(lambda F: barrier_eV - barrier_top(F, kappa_static)[1]
                  + 2 * w_mid, 1e-5, 0.1)


# --- Tunnelling near the barrier top, semiclassical estimate --------------
hbar2_over_m = sc.hbar ** 2 / (mass_ratio * sc.m_e * sc.e) * 1e18   # eV nm^2


def tunnelling_gain(F):
    """Emission with tunnelling over emission across the top alone.

    Semiclassical: leaves out reflection of the electron wave at the steep
    potential near the metal, which removes most of the gain at 1 MV/cm
    and can turn the small gain at zero bias into a loss.
    """
    x_max, v_max = barrier_top(F, kappa_static)
    h = 0.01
    bend = -(barrier(x_max + h, F, kappa_static) - 2 * v_max
             + barrier(x_max - h, F, kappa_static)) / h ** 2
    quantum = np.sqrt(bend * hbar2_over_m)
    grid = np.linspace(0.002, d_nm - 0.002, 4000)
    profile = barrier(grid, F, kappa_static)
    energies = np.linspace(v_max - 1.2, v_max + 0.5, 4001)
    passing = np.empty_like(energies)
    for i, energy in enumerate(energies):
        if energy < v_max:
            under = np.sqrt(2 * np.clip(profile - energy, 0, None)
                            / hbar2_over_m)
            exponent = 2 * trapezoid(under, grid)
        else:
            exponent = -2 * np.pi * (energy - v_max) / quantum
        passing[i] = 1 / (1 + np.exp(exponent))
    supply = np.logaddexp(0, -energies / kT)
    gain = trapezoid(passing * supply, energies) / (kT * np.exp(-v_max / kT))
    return gain, quantum


gain_zero, quantum_zero = tunnelling_gain(0.0)
gain_work, quantum_work = tunnelling_gain(F_work)
c = quantum_zero / (2 * kT)
assert abs(gain_zero - c / np.sin(c)) < 0.01     # parabolic-top limit
assert gain_work > gain_zero

# --- Screening in the metal -----------------------------------------------
# Thomas-Fermi metal with a sharp edge; a real copper surface may differ.
fermi_J = sc.hbar ** 2 * (3 * np.pi ** 2 * copper_density) ** (2 / 3)
fermi_J /= 2 * sc.m_e
screening_nm = 1e9 * np.sqrt(2 * sc.epsilon_0 * fermi_J
                             / (3 * copper_density * sc.e ** 2))


def screened_integrand(k):
    q = np.sqrt(k ** 2 + screening_nm ** -2)
    r = (kappa_static * k - q) / (kappa_static * k + q)
    decay = np.exp(-k * d_nm)
    return r * decay / (1 - r * decay)


w_screened = coulomb / kappa_static * quad(screened_integrand, 0, 3.0,
                                           epsabs=1e-12, limit=300)[0]
d_effective = d_nm + 2 * kappa_static * screening_nm
w_shifted = -coulomb * LN2 / (kappa_static * d_effective)
assert abs(w_screened / w_shifted - 1) < 2e-3

# --- Finite line height and crossing times --------------------------------
outside = plate_integral(1.0, 1, start=height_nm / 2 / d_nm) / 2
outside /= charge_on_plate
# Constant thermal speed, no collisions. The image attraction speeds the
# electron up below the top, so it gets there in about half the time given.
speed = np.sqrt(sc.k * temperature / (mass_ratio * sc.m_e))
cross_gap_fs = d_nm * 1e-9 / speed * 1e15
cross_top_fs = x_top * 1e-9 / speed * 1e15
vibration_fs = 1e15 / (sc.c * 100 * vibration_cm)

print("CHECKS, atomic units, kappa = 1, d = 1")
print(f"ln 2: {LN2:.6f}")
print(f"midpoint energy from modes: {w_modes * d_test:.6f} hartree")
print(f"force on one plate: {force:.6f} hartree/bohr")
print(f"energy, wrong order of sum: {w_wrong:.4f} hartree")
print(f"plate potential, wrong order: {plate_wrong:.4f} hartree/e")
for n in (1, 2, 3, 4, 10):
    print(f"energy with {n} image shells: {partial[n - 1]:.4f} hartree")
print(f"shells needed for 1 percent: {shells_needed}")
print("INPUTS, rough typical values")
print(f"spacing: {d_nm:.0f} nm; line height: {height_nm:.0f} nm")
print(f"permittivity static: {kappa_static}; optical: {kappa_optical}")
print(f"barrier: {barrier_eV} eV; mass: {mass_ratio} electron masses")
print(f"temperature: {temperature:.0f} K; field: {field_MVcm} MV/cm")
print(f"breakdown field: {breakdown_MVcm} MV/cm")
print(f"copper electron density: {copper_density:.1e} 1/m^3")
print(f"vibration wave number: {vibration_cm:.0f} 1/cm")
print("MAIN RESULT")
print(f"e^2/(4 pi epsilon0): {coulomb:.4f} eV nm")
print(f"ln2 e^2/(4 pi epsilon0): {coulomb * LN2:.4f} eV nm")
print(f"same coefficient: {10 * coulomb * LN2:.3f} eV angstrom")
print(f"midpoint energy, static: {w_mid:.5f} eV")
print(f"same energy: {w_mid / hartree_eV:.3e} hartree")
print(f"midpoint energy, optical: {w_mid_optical:.5f} eV")
print(f"one image per plate, static: {w_one_image:.5f} eV")
print(f"its excess in size: {100 * (w_one_image / w_mid - 1):.1f} percent")
print("NEGLECTED EFFECTS")
print(f"kT: {kT:.5f} eV")
print(f"emission factor exp(|W|/kT), no collisions: {np.exp(-w_mid / kT):.2f}")
print(f"applied voltage: {F_work * d_nm:.2f} V")
print(f"field energy drop to midpoint: {F_work * d_nm / 2:.2f} eV")
print(f"barrier top at field, from cathode: {x_top:.3f} nm")
print(f"barrier lowering at field, static: {lowering:.4f} eV")
print(f"one-plate Schottky formula: {schottky:.4f} eV")
print(f"barrier lowering at field, optical: {lowering_optical:.4f} eV")
print(f"field doubling zero-bias lowering: {10 * F_double:.4f} MV/cm")
print(f"tunnelling gain at zero bias, no reflection: {gain_zero:.3f}")
print(f"tunnelling gain at field, too high (no reflection): {gain_work:.1f}")
print(f"time to cross gap, constant thermal speed: {cross_gap_fs:.0f} fs")
print(f"time to top at field, constant thermal speed: {cross_top_fs:.0f} fs")
print(f"vibration period: {vibration_fs:.0f} fs")
print(f"Thomas-Fermi screening length, copper: {screening_nm:.4f} nm")
print(f"effective spacing: {d_effective:.2f} nm")
print(f"midpoint energy, Thomas-Fermi screening: {w_screened:.5f} eV")
print(f"change in this model: {100 * (w_screened / w_mid - 1):.2f} percent")
print(f"induced charge outside circle: {100 * outside:.1f} percent")
print(f"field over breakdown field: {field_MVcm / breakdown_MVcm:.2f}")
print("all tests passed")
```

It prints:

```
CHECKS, atomic units, kappa = 1, d = 1
ln 2: 0.693147
midpoint energy from modes: -0.693147 hartree
force on one plate: 0.693147 hartree/bohr
energy, wrong order of sum: -0.3466 hartree
plate potential, wrong order: 0.6931 hartree/e
energy with 1 image shells: -1.0000 hartree
energy with 2 image shells: -0.5000 hartree
energy with 3 image shells: -0.8333 hartree
energy with 4 image shells: -0.5833 hartree
energy with 10 image shells: -0.6456 hartree
shells needed for 1 percent: 72
INPUTS, rough typical values
spacing: 20 nm; line height: 40 nm
permittivity static: 2.7; optical: 2.0
barrier: 1.2 eV; mass: 0.5 electron masses
temperature: 378 K; field: 1.0 MV/cm
breakdown field: 6.0 MV/cm
copper electron density: 8.5e+28 1/m^3
vibration wave number: 1000 1/cm
MAIN RESULT
e^2/(4 pi epsilon0): 1.4400 eV nm
ln2 e^2/(4 pi epsilon0): 0.9981 eV nm
same coefficient: 9.981 eV angstrom
midpoint energy, static: -0.01848 eV
same energy: -6.793e-04 hartree
midpoint energy, optical: -0.02495 eV
one image per plate, static: -0.02667 eV
its excess in size: 44.3 percent
NEGLECTED EFFECTS
kT: 0.03257 eV
emission factor exp(|W|/kT), no collisions: 1.76
applied voltage: 2.00 V
field energy drop to midpoint: 1.00 eV
barrier top at field, from cathode: 1.154 nm
barrier lowering at field, static: 0.2310 eV
one-plate Schottky formula: 0.2309 eV
barrier lowering at field, optical: 0.2684 eV
field doubling zero-bias lowering: 0.0225 MV/cm
tunnelling gain at zero bias, no reflection: 1.005
tunnelling gain at field, too high (no reflection): 2.9
time to cross gap, constant thermal speed: 187 fs
time to top at field, constant thermal speed: 11 fs
vibration period: 33 fs
Thomas-Fermi screening length, copper: 0.0553 nm
effective spacing: 20.30 nm
midpoint energy, Thomas-Fermi screening: -0.01821 eV
change in this model: -1.47 percent
induced charge outside circle: 13.6 percent
field over breakdown field: 0.17
all tests passed
```
